# Two-Flux Reflection of a Channel by a Long Top Contact

**Q.** A metal lies on top of a two-dimensional channel, and you say that the contact "reflects" electrons. The metal is above the channel, not across it. What is there to reflect from?

**A.** From scattering in the part of the channel that lies under the metal. Let the bare channel occupy $x<0$ and the covered part $x>0$. An electron that passes the edge $x=0$ may be absorbed by the metal, or may first be scattered backward and leave through the edge. The second outcome is the reflection.

I describe the covered channel by two streams: $F(x)$ flows toward $+x$ and $B(x)$ toward $-x$. Both are positive magnitudes, expressed as electric current per unit width. While advancing by $dx$, a carrier in either stream is turned into the opposite stream with probability $dx/\lambda$ and enters the metal with probability $dx/\lambda_m$. Here $\lambda$ is the backscattering length and $\lambda_m$ the metal-escape length. I take both as uniform, the state as steady, the metal as an equipotential, and interference between paths as negligible.

**Q.** The metal also emits electrons into the channel. Your probabilities contain only losses.

**A.** Emission is fixed by equilibrium. When channel and metal are in equilibrium, both streams have a common value $F_m$, and each loses $F_m\,dx/\lambda_m$ to the metal in a slice $dx$. Detailed balance requires the metal to return the same amount to each. The net exchange between a channel state of occupation $p$ and a metal state of occupation $p_m$ is proportional to $p(1-p_m)-p_m(1-p)=p-p_m$, so the Pauli factors cancel and the source remains $F_m/\lambda_m$ when the channel is driven.

With $s=1/\lambda$ and $w=1/\lambda_m$, the forward stream leaving a slice is

$$F(x+dx)=F(x)[1-(s+w)dx]+sB\,dx+wF_m\,dx .$$

The backward stream enters the slice at $x+dx$ and leaves at $x$:

$$B(x)=B(x+dx)[1-(s+w)dx]+sF\,dx+wF_m\,dx .$$

To first order in $dx$ these give

$$\frac{dF}{dx}=-(s+w)F+sB+wF_m,\qquad \frac{dB}{dx}=(s+w)B-sF-wF_m .$$

Setting $F=B=F_m$ makes both derivatives vanish, as equilibrium demands. Now define the excess fluxes $f=F-F_m$ and $b=B-F_m$. The constant terms cancel:

$$\frac{df}{dx}=-(s+w)f+sb,\qquad \frac{db}{dx}=(s+w)b-sf .$$

**Q.** Then is your reflection $B/F$ or $b/f$? They are different numbers.

**A.** It is $R=b(0)/f(0)$, the returned fraction of the excess flux. The ratio of total fluxes is

$$\frac{B(0)}{F(0)}=\frac{F_m+Rf(0)}{F_m+f(0)},$$

which tends to one for weak driving whatever the value of $R$. It mixes electrons returned by the contact with electrons emitted by the metal.

**Q.** Solve the equations, then, without assuming that the ratio $b/f$ is constant.

**A.** The equations are linear with constant coefficients, so I try $f=f_0e^{px}$ and $b=b_0e^{px}$:

$$(p+s+w)f_0=sb_0,\qquad (p-s-w)b_0=-sf_0 .$$

The first gives $b_0/f_0=(p+s+w)/s$. Inserting this in the second,

$$(p-s-w)(p+s+w)=-s^2\quad\Rightarrow\quad p^2=(s+w)^2-s^2=w^2+2sw .$$

Thus $p=\pm\kappa$, with

$$\kappa^2=\frac1{\lambda_m^2}+\frac{2}{\lambda\lambda_m},\qquad L_T=\frac1\kappa ,$$

where $L_T$ is the transfer length. Let $a=\lambda/\lambda_m=w/s$. Then $\kappa/s=\sqrt{a^2+2a}$, and the two flux ratios are

$$\frac{b_0}{f_0}=1+a\pm\sqrt{a^2+2a}.$$

The lower sign belongs to $p=-\kappa$, the decaying solution. In a long contact the excess must die away from the edge, so

$$\boxed{R=1+a-\sqrt{a^2+2a}} .$$

**Q.** You discarded a solution because the contact is "long". How long must it be, and does the far end matter?

**A.** Keep both solutions. The product of the two ratios is $(1+a)^2-(a^2+2a)=1$, so the growing solution has ratio $1/R$, which exceeds one. The general solution can be written

$$f=A\left(e^{-\kappa x}+cRe^{\kappa x}\right),\qquad b=A\left(Re^{-\kappa x}+ce^{\kappa x}\right).$$

Let the far end at $x=L$ return a fraction $r$ of the excess, so $b(L)=rf(L)$ with $0\le r\le1$. Then

$$Re^{-\kappa L}+ce^{\kappa L}=re^{-\kappa L}+rcRe^{\kappa L}
\quad\Rightarrow\quad c=e^{-2\kappa L}\frac{r-R}{1-rR},$$

and at the edge

$$R_L=\frac{b(0)}{f(0)}=\frac{R+c}{1+cR}.$$

The far end enters through $e^{-2L/L_T}$: the disturbance must travel to the end and back. For a closed end, $r=1$ and $c=e^{-2L/L_T}$.

This also shows where the long-contact result fails. If $a\to0$ because $\lambda_m$ grows at fixed $\lambda$, the transfer length diverges, so at fixed $L$ the end eventually decides the reflection. The formula requires $L\gg L_T$ to be kept while $a$ becomes small.

**Q.** I would trust the square root more if it came from following electrons instead of exponentials.

**A.** Put an extra covered layer of thickness $dx$ in front of a contact that is already very long. Its reflection cannot change. To first order in $dx$, there are three contributions:

- An electron crosses the layer, is reflected by the old contact, and crosses back: $R[1-2(s+w)dx]$.
- It is reversed in the layer on its way in: $s\,dx$.
- It is reflected by the old contact, reversed in the layer, and reflected again: $R\,(s\,dx)\,R$.

Their sum must equal $R$, so

$$s(1+R^2)=2(s+w)R\quad\Rightarrow\quad R^2-2(1+a)R+1=0 .$$

The root not exceeding one is the same result. As a separate test, 400,000 random walkers were followed at each of $a=0.3$ and $a=2$, with random free paths, reversals and escapes. The returned fractions agreed with the formula within five standard errors. The differential equations were also solved numerically with metal emission included, for six values of $a$ from 0.001 to 50 and a closed contact $12L_T$ long. The reflection agreed within $10^{-7}$.

**Q.** What do the two extremes mean?

**A.** For $a\ll1$, reversal is much more likely than escape in any short stretch. About half of the incoming electrons return to the bare channel after a single reversal; the few that end in the metal have on average been reversed many times. Expanding the root,

$$\sqrt{2a+a^2}=\sqrt{2a}\left(1+\frac a4+\cdots\right),\qquad R=1-\sqrt{2a}+a+\cdots .$$

At $a=0.01$ the full result is 0.868, while $1-\sqrt{2a}$ gives 0.859.

For $a\gg1$, write the root as $\sqrt{(1+a)^2-1}\approx(1+a)-1/[2(1+a)]$. Hence

$$R\approx\frac1{2(1+a)}\approx\frac1{2a}.$$

This is the probability of returning after a single reversal. An electron reaches depth $x$ unscattered with probability $e^{-(s+w)x}$, is reversed there, and must survive the same distance back:

$$\int_0^\infty s\,e^{-2(s+w)x}\,dx=\frac{s}{2(s+w)}=\frac1{2(1+a)}.$$

The factor $1/2$ comes from the double passage. At $a=10$ this expression gives 0.04545, against 0.04555 from the full formula.

**Q.** An engineer measures sheet resistance and contact resistivity, not your two lengths.

**A.** The bridge is the ballistic conductance per width, $G_Q$. A strip of width $W$ has transverse wavenumbers spaced by $2\pi/W$ between $-k$ and $k$, hence $k/\pi$ modes per unit width for each spin. With two spins and one valley,

$$G_Q=\frac{2q^2}{h}\int\frac{k(E)}{\pi}\left(-\frac{\partial f_{\rm FD}}{\partial E}\right)dE,$$

where $f_{\rm FD}$ is the Fermi function.

First take a channel of length $\ell$ without escape, $w=0$. Its net current $J=f-b$ is constant, and $df/dx=-J/\lambda$. If nothing enters from the far end, $b(\ell)=0$ and $f(\ell)=J$, so

$$f(0)=J\left(1+\frac{\ell}{\lambda}\right),\qquad \frac{J}{f(0)}=\frac{\lambda}{\lambda+\ell}.$$

A reservoir at a small voltage $V$ relative to the far end supplies the excess flux $f(0)=G_QV$. Resistance times width is therefore $V/J=1/G_Q+\ell/(G_Q\lambda)$. The part proportional to length identifies the sheet resistance:

$$\rho_s=\frac1{G_Q\lambda}.$$

Under the metal, assign each stream a potential relative to the metal by $f=G_QV_f$ and $b=G_QV_b$. This is linear response. With the mean potential $V=(V_f+V_b)/2$, the current lost per unit area is

$$\frac{f+b}{\lambda_m}=\frac{2G_QV}{\lambda_m}\equiv\frac{V}{\rho_c}
\quad\Rightarrow\quad \rho_c=\frac{\lambda_m}{2G_Q}.$$

It follows that $a=1/(2G_Q^2\rho_s\rho_c)$.

**Q.** The ordinary transmission-line model gives a contact resistance $\sqrt{\rho_s\rho_c}$. Does yours agree?

**A.** In the limit of small $a$. Define $R_c$, the contact resistance times width, as the mean edge potential divided by the net current:

$$R_c=\frac{V(0)}{f(0)-b(0)}=\frac{1}{2G_Q}\,\frac{1+R}{1-R}.$$

The quadratic says $1+R^2=2(1+a)R$. Therefore $(1+R)^2=2(2+a)R$ and $(1-R)^2=2aR$, and

$$R_c^2=\frac1{4G_Q^2}\,\frac{2+a}{a}=\frac{1}{4G_Q^2}+\frac{1}{2aG_Q^2}
=\left(\frac1{2G_Q}\right)^2+\rho_s\rho_c .$$

Within this model, the transmission-line resistance and half the ballistic resistance add in quadrature. The transfer length changes too. The transmission-line value is $\sqrt{\rho_c/\rho_s}=\sqrt{\lambda\lambda_m/2}$; the additional $1/\lambda_m^2$ in $\kappa^2$ makes the two-flux value shorter.

**Q.** But a reservoir that feeds the contact directly should see $1/[G_Q(1-R)]$. You have two resistances for one contact.

**A.** They refer to different potentials. The reservoir sets the potential of the incoming stream, while $R_c$ uses the mean of both streams. The difference is

$$\frac1{G_Q(1-R)}-\frac{1+R}{2G_Q(1-R)}=\frac1{2G_Q},$$

the share of the ballistic resistance at the reservoir side. A quoted contact resistance has to say which potential it uses.

**Q.** Put numbers in, for a case where the ballistic part matters.

**A.** Take a thin InGaAs quantum well at 300 K with rough typical parameters: effective mass $0.042\,m_e$, density $2\times10^{12}$ cm$^{-2}$ and mobility 3000 cm²/Vs. Let the contact resistivity be $5\times10^{-8}$ Ω cm², which is 5 Ω µm². The Fermi level lies 114 meV above the subband edge, and the mode integral gives $1/G_Q=117.6$ Ω µm. The sheet resistance is $\rho_s=1/(qn\mu)=1040$ Ω per square. Then

$$\lambda=\frac{117.6}{1040}\ \mu{\rm m}=113\ {\rm nm},\qquad
\lambda_m=\frac{2\times5}{117.6}\ \mu{\rm m}=85\ {\rm nm},$$

so $a=1.329$ and

$$R=2.329-\sqrt{1.766+2.658}=0.226 .$$

About 23% of the incoming excess flux returns. The transfer length is 54 nm, compared with 69 nm in the transmission-line model. The contact resistance is

$$R_c=\sqrt{72.1^2+58.8^2}\ \Omega\,\mu{\rm m}\approx93\ \Omega\,\mu{\rm m}.$$

The transmission-line part alone, 72 Ω µm, is 23% below this. A reservoir feeding the contact sees $93.1+58.8\approx152$ Ω µm.

A 300 nm contact with a closed end is long: its reflection exceeds $R$ by less than $10^{-4}$. At 50 nm, with everything else fixed, $c=e^{-2(50/53.7)}=0.155$. In the two-flux model the reflection rises to 0.37 and $R_c$ to 127 Ω µm.

**Q.** Electrons in a plane move at all angles. Two streams cannot describe that.

**A.** They describe it approximately, and the approximation can be located. For a parabolic band at low temperature, let $v$ be the Fermi speed, $D$ the density of states, $\tau$ the isotropic scattering time and $\tau_m$ the escape time. The diffusion coefficient is $v^2\tau/2$, so $1/\rho_s=q^2Dv^2\tau/2$. Mode counting gives $G_Q=q^2Dv/\pi$, and escape gives $1/\rho_c=q^2D/\tau_m$. Hence

$$\lambda=\frac1{G_Q\rho_s}=\frac{\pi}{2}v\tau,\qquad \lambda_m=2G_Q\rho_c=\frac2\pi v\tau_m .$$

The second has a direct reading: $2v/\pi$ is the mean forward speed over a half circle of directions. The first does not follow from the same averaging. Isotropic scattering reverses half of the scattered electrons, which would give a length $(2v/\pi)(2\tau)=(4/\pi)v\tau$. The choice $(\pi/2)v\tau$ reproduces the measured conductivity, at the price of an approximate angular distribution under the metal.

To size the error, the Boltzmann equation was solved with all angles kept, for isotropic scattering, an isotropic incoming distribution and the example's $a$. It gives $R=0.231$ instead of 0.226, and 153 Ω µm instead of 152 Ω µm between reservoir and metal. A random walk of 400,000 electrons with continuous angles agreed with that $R$ within five standard errors. This supports the two-flux reflection of a long contact at this $a$; it does not establish the error at other values.

The transfer length is less accurate. With all angles kept, the excess far from the edge decays at the rate $\sqrt{1/(v\tau_m)^2+2/(v^2\tau\tau_m)}$, which for the example's $\lambda$ and $\lambda_m$ means a length of about 62 nm instead of 54 nm. Short contacts feel the difference: for the 50 nm contact with a specular closed end and an isotropic incoming distribution, the reflection is about 0.40 instead of 0.37, and $R_c$ about 136 Ω µm instead of 127 Ω µm.

**Q.** You also have a thermal spread of energies and a nonparabolic band.

**A.** Both shift $R$ by a few percent of its value. Using the zero-temperature $G_Q$ gives 0.234. If instead $\tau$ and $\tau_m$ are independent of energy, the speeds cancel and every energy has the same $a=(\pi^2/4)\tau/\tau_m$. With $\tau=71.6$ fs and $\tau_m=138.8$ fs this gives $a=1.27$ and $R=0.232$. Including nonparabolicity through $E(1+\alpha E)=\hbar^2k^2/2m$, with $\alpha=1.24$ eV$^{-1}$ and with density, mobility and $\rho_c$ fixed, gives 0.221. With and without the angular correction, these estimates lie between about 0.22 and 0.24, so $R\approx0.23$ is uncertain by about 0.01 even before other effects are considered.

Other neglected effects can be judged from the same parameters. The product of Fermi wavenumber and mean free path is 25, and the scattering and escape broadenings are 9 and 5 meV, well below the Fermi energy. This favours a semiclassical description, though it does not calculate the interference corrections. A hard-wall well 10 nm wide would have about 0.06% of its electrons in the second subband, but real barriers change this greatly. With barriers of 0.52 eV and a barrier mass of $0.075\,m_e$, typical of InAlAs, the subband spacing falls from 269 to about 148 meV and the share rises to about 4% for a parabolic band; with the nonparabolicity above, the spacing is about 128 meV and the share about 6%. A single subband is then an approximation. Counting the modes of the second subband in $G_Q$, at fixed density, mobility and $\rho_c$ and with common lengths for both subbands, raises $R$ by about 0.015, to about 0.24; this is more than the uncertainty just quoted. A metal film of 2 Ω per square has 0.2% of the channel's sheet resistance. At 0.1 mA/µm the drop across $R_c$ is 9 mV, below the thermal voltage of 26 mV but not negligible beside it, so linear response is reasonable there and worsens at larger current.

**Q.** Which assumption would a real contact break first?

**A.** Probably the equality of the channel inside and outside the contact. A metal changes the electrostatics below it, and processing can change the mobility. Suppose the density under the metal is 20% lower. Conservation of transverse momentum admits angles with $|\sin\theta|<\sqrt{0.8}=0.894$. For an isotropic incoming distribution, whose flux is weighted by $\cos\theta$, the admitted fraction is also 0.894, so 10.6% of the flux turns back at the edge. If the reflection of the covered part is held at 0.226, the total becomes

$$0.106+0.894\times0.226=0.31,$$

and the reservoir-to-metal resistance rises from 152 to about 170 Ω µm. This is a classical, low-temperature estimate, and it leaves out the change of $\lambda$ and $\lambda_m$ with density. The change in $R$ already exceeds each of the shifts found above for the angular distribution, the thermal spread and nonparabolicity.

The chosen $\rho_c$ also needs a warning. Its order of magnitude suits good contacts to heavily doped InGaAs; for metal placed directly on a well of this modest density it may be optimistic. If $\rho_c$ were ten times larger, with all else fixed, $a$ would fall to 0.133, $R$ would rise to about 0.60, and $R_c$ would be $\sqrt{10\times72.1^2+58.8^2}\approx235$ Ω µm. The ballistic term would then add only about 3% to the transmission-line value. These are long-contact values: the transfer length would grow to about 210 nm, and a 300 nm contact with a closed end would have $R\approx0.64$ and $R_c\approx265$ Ω µm. For a long contact, the size of the two-flux correction is thus decided by $a$: the ratio of $R_c$ to the transmission-line value is $\sqrt{1+a/2}$. In a contact shorter than the transfer length the correction to $R_c$ shrinks; in the example the two-flux value is 29% for a long contact but 9% at 50 nm, when both models are given the same closed end. With all angles kept, and an isotropic incoming distribution, the corrections are about 31% and 16%, so the two-flux model understates the correction for the short contact. If the contact is fed instead by a long diffusive channel, and $R_c$ is taken from the channel potential extrapolated to the edge, the angle-resolved values are about 95 and 139 Ω µm, corrections of about 32% and 19%. The value of $a$ must be found from the ballistic conductance, sheet resistance and contact resistivity of the covered channel itself. The remaining inputs and comparisons are in the numerical output.

## Computed results

```
a = 0.01: R formula 0.86823, R numerical 0.86823
a = 0.1: R formula 0.64174, R numerical 0.64174
a = 1: R formula 0.26795, R numerical 0.26795
a = 10: R formula 0.04555, R numerical 0.04555
effective mass = 0.042 m_e; gap = 0.74 eV
temperature = 300 K; kT = 25.85 meV
electron density = 2.00e+12 cm^-2
mobility = 3000 cm^2/Vs
contact resistivity = 5.0e-08 ohm cm^2
Fermi level above subband edge = 113.7 meV
ballistic conductance G_Q = 8.503 mS/um
1/G_Q = 117.6 ohm um
sheet resistance = 1040 ohm per square
backscattering length = 113.0 nm
metal-escape length = 85.0 nm
a = 1.329
R = 0.2256; rejected root = 4.433
transfer length = 53.7 nm
transmission-line transfer length = 69.3 nm
contact resistance R_c = 93.1 ohm um
transmission-line part = 72.1 ohm um
ballistic part 1/(2 G_Q) = 58.8 ohm um
reservoir-to-metal 1/(G_Q(1-R)) = 151.9 ohm um
closed end, L = 300 nm: R_L - R = 1.34e-05
closed end, L = 50 nm: R_L = 0.3682, R_c = 127.3 ohm um
Neglected effects:
angle-resolved R = 0.2313
angle-resolved reservoir-to-metal = 153.0 ohm um
R with zero-temperature G_Q = 0.2335
R with energy-independent times = 0.2318
nonparabolicity = 1.24 1/eV; R with it = 0.2213
well width = 10 nm; hard-wall subband spacing = 269 meV
second-subband density / total = 5.7e-04
scattering time = 71.6 fs; escape time = 138.8 fs
broadening hbar/tau = 9.2 meV; hbar/tau_m = 4.7 meV
k_F times mean free path = 24.8
metal sheet = 2.0 ohm per square; ratio to channel = 1.9e-03
drop across R_c at 0.1 mA/um = 9.3 mV
density ratio under/outside 0.8: flux blocked at edge = 0.106
```
